# Bulge pressure of a long clamped film: residual stress and plane-strain modulus: verification in Python

```python
"""Bulge test of a long clamped film in plane strain.

Result under test:
    p = 2*s0*t*h/a**2 + (4/3)*M*t*h**3/a**4,   M = E/(1-nu**2)
p: pressure, h: centre deflection, a: half width, t: film thickness,
s0: residual stress across the width, E: Young modulus, nu: Poisson ratio.
It holds for h << a, s0 << M, small bending stiffness and a long window.
Dimensionless forms use r = h/a, n0 = s0/M and q = p*a/(M*t).
Material inputs are rough typical values for a polycrystalline iron film.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad, solve_bvp, trapezoid
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve

# Inputs in SI units
E, nu, s0 = 200e9, 0.30, 50e6
t, a, b, h_max = 500e-9, 1e-3, 5e-3, 20e-6
M = E / (1 - nu**2)
D = M * t**3 / 12


def pressure_terms(h):
    """Linear and cubic terms of the shallow membrane law."""
    return 2*s0*t*h/a**2, 4*M*t*h**3/(3*a**4)


def arc_strain(r):
    """Elongation of a circular arc relative to its chord."""
    return (1 + r**2)*np.arctan(r)/r - 1


def arc_load(r, n0):
    """Dimensionless pressure for an arc of any height."""
    return 2*r/(1 + r**2)*(n0 + arc_strain(r))


# ---- Plane-strain modulus from the full stiffness tensor ----
def film_stiffness(c11, c12, c44, axes):
    """In-plane stiffness (xx, yy, xy) with zero out-of-plane stress.
    Rows of axes are the film directions in crystal coordinates."""
    d = np.eye(3)
    C = c12*np.einsum('ij,kl->ijkl', d, d)
    C += c44*(np.einsum('ik,jl->ijkl', d, d)
              + np.einsum('il,jk->ijkl', d, d))
    C += (c11 - c12 - 2*c44)*np.einsum('im,jm,km,lm->ijkl',
                                       axes, axes, axes, axes)
    pairs = [(0, 0), (1, 1), (2, 2), (1, 2), (0, 2), (0, 1)]
    V = np.array([[C[i, j, k, l] for k, l in pairs] for i, j in pairs])
    inside, outside = [0, 1, 5], [2, 3, 4]
    return V[np.ix_(inside, inside)] - V[np.ix_(inside, outside)] @ \
        np.linalg.solve(V[np.ix_(outside, outside)],
                        V[np.ix_(outside, inside)])


lame = E*nu/((1 + nu)*(1 - 2*nu))
shear = E/(2*(1 + nu))
Q_iso = film_stiffness(lame + 2*shear, lame, shear, np.eye(3))
assert abs(Q_iso[0, 0]/M - 1) < 1e-10
assert abs(Q_iso[1, 0]/Q_iso[0, 0] - nu) < 1e-10
assert abs((Q_iso[0, 0] + Q_iso[0, 1])/(E/(1 - nu)) - 1) < 1e-10

# ---- Elongation from arc-length quadrature ----
r_big = 0.3
R_big = (1 + r_big**2)/(2*r_big)
length = quad(lambda s: R_big/np.sqrt(R_big**2 - s**2), 0, 1)[0]
assert abs(length - 1 - arc_strain(r_big)) < 1e-10
r_ex = h_max/a
length = quad(lambda s: np.sqrt(1 + (2*r_ex*s)**2), 0, 1,
              epsabs=1e-13)[0]
assert abs((length - 1)/(2*r_ex**2/3) - 1) < 1e-3

# ---- Series of the arc law ----
r_s, n_s = sp.symbols('r n', positive=True)
atan_series = sp.series(sp.atan(r_s), r_s, 0, 8).removeO()
strain_s = sp.expand((1 + r_s**2)*atan_series/r_s - 1)
load_s = sp.series(2*r_s/(1 + r_s**2)*(n_s + strain_s),
                   r_s, 0, 5).removeO()
load_s = sp.expand(load_s)
assert sp.simplify(load_s.coeff(r_s, 1) - 2*n_s) == 0
assert sp.simplify(load_s.coeff(r_s, 3)
                   - (sp.Rational(4, 3) - 2*n_s)) == 0
assert strain_s.coeff(r_s, 4) == -sp.Rational(2, 15)


# ---- Elastic chain under follower pressure: no shape is assumed ----
def solve_chain(n0, q, n=80):
    rest = 2/n
    m = n - 1

    def residual(u, load):
        cols = u.shape[1]
        one, zero = np.ones((1, cols)), np.zeros((1, cols))
        x = np.vstack([-one, u[:m], one])
        z = np.vstack([zero, u[m:], zero])
        dx, dz = np.diff(x, axis=0), np.diff(z, axis=0)
        seg = np.sqrt(dx**2 + dz**2)
        T = n0 + seg/rest - 1
        fx = np.diff(T*dx/seg, axis=0) + load*(z[:-2] - z[2:])/2
        fz = np.diff(T*dz/seg, axis=0) + load*(x[2:] - x[:-2])/2
        return np.vstack([fx, fz]), x, z, T

    u = np.concatenate([np.linspace(-1, 1, n + 1)[1:-1], np.zeros(m)])
    for load in np.linspace(0.1, 1, 10)*q:
        for _ in range(40):
            F = residual(u[:, None], load)[0][:, 0]
            probe = u[:, None] + 1e-30j*np.eye(2*m)
            J = residual(probe, load)[0].imag/1e-30
            step = np.linalg.solve(J, -F)
            u = u + step
            if np.max(np.abs(step)) < 1e-9:
                break
        else:
            raise AssertionError("chain did not converge")
    _, x, z, T = residual(u[:, None], q)
    return x[:, 0], z[:, 0], T[:, 0]


p_lin, p_cub = pressure_terms(h_max)
p_tot = p_lin + p_cub
_, z_ch, T_ch = solve_chain(s0/M, p_tot*a/(M*t))
h_chain = z_ch[len(z_ch)//2]*a
assert abs(sum(pressure_terms(h_chain))/p_tot - 1) < 2e-3
assert np.ptp(T_ch)/T_ch.mean() < 1e-4

# High arc and large prestress: the arc law must hold, the simple one fail
x_ch, z_ch, T_ch = solve_chain(0.1, 0.0875)
r_ch = z_ch[len(z_ch)//2]
R_ch = (1 + r_ch**2)/(2*r_ch)
assert np.ptp(T_ch)/T_ch.mean() < 1e-4
assert np.max(np.abs(np.hypot(x_ch, z_ch - r_ch + R_ch) - R_ch)) < 1e-4
assert abs(arc_load(r_ch, 0.1)/0.0875 - 1) < 1e-3
simple_excess = (2*0.1*r_ch + 4*r_ch**3/3)/0.0875 - 1
assert simple_excess > 0.03

# Cubic coefficient of the chain: 2/3 - n0, not 2/3
n0_test, q_test = 0.1, 0.01
_, z_ch, _ = solve_chain(n0_test, q_test)
r_small = z_ch[len(z_ch)//2]
cubic_chain = (q_test/(2*r_small) - n0_test)/r_small**2
assert abs(cubic_chain - (2/3 - n0_test)) < 0.005


# ---- Bending stiffness with clamped edges ----
def bending_factor(kappa):
    """Centre deflection relative to a membrane of equal tension."""
    return 1 - 2/kappa*np.tanh(kappa/2)


kap = 20.0
grid = np.linspace(-1, 1, 201)
sol = solve_bvp(
    lambda s, y: np.vstack([y[1], y[2], y[3], kap**2*y[2] + 1]),
    lambda ya, yb: np.array([ya[0], ya[1], yb[0], yb[1]]),
    grid, np.zeros((4, grid.size)), tol=1e-6, max_nodes=20000)
assert sol.success
assert abs(sol.sol(0.0)[0]*2*kap**2/bending_factor(kap) - 1) < 1e-4
edge_curv = (-1 + kap/np.tanh(kap))/kap**2
assert abs(sol.sol(1.0)[2]/edge_curv - 1) < 1e-3

s_grid = np.linspace(0, a, 20001)


def clamped_plate(h):
    """Pressure, tension and edge bending stress at deflection h."""
    def state(N):
        k = np.sqrt(N/D)
        p = 2*N*h/(a**2*bending_factor(k*a))
        slope = -p/N*(s_grid - a*np.sinh(k*s_grid)/np.sinh(k*a))
        return p, trapezoid(slope**2/2, s_grid)/a
    N = brentq(lambda N: N/t - s0 - M*state(N)[1],
               0.5*s0*t, 10*s0*t, xtol=1e-12)
    p = state(N)[0]
    k = np.sqrt(N/D)
    curvature = p/N*(k*a/np.tanh(k*a) - 1)
    return p, N, M*t/2*curvature


p_plate, N_plate, s_bend = clamped_plate(h_max)
assert 0 < p_plate/p_tot - 1 < 0.04

# Read plate data with the membrane law
h_data = np.linspace(4e-6, h_max, 9)
p_data = np.array([clamped_plate(h)[0] for h in h_data])
slope_fit, icept_fit = np.polyfit((h_data/a)**2, p_data/h_data, 1)
s0_fit = icept_fit*a**2/(2*t)
M_fit = slope_fit*3*a**2/(4*t)
assert abs(s0_fit/s0 - 1) < 0.04 and abs(M_fit/M - 1) < 0.03


# ---- Finite window length, small deflection, equal biaxial tension ----
def end_shortfall(aspect):
    n = np.arange(20)
    odd = 2*n + 1
    return 32/np.pi**3*np.sum((-1.0)**n/odd**3
                              / np.cosh(odd*np.pi*aspect/2))


def second_difference(n, d):
    return diags([-1, 2, -1], [-1, 0, 1], shape=(n, n))/d**2


d_fd, nx, ny = 1/20, 39, 79
lap = kron(second_difference(nx, d_fd), identity(ny)) \
    + kron(identity(nx), second_difference(ny, d_fd))
w_fd = spsolve(lap.tocsc(), np.ones(nx*ny)).reshape(nx, ny)
assert abs(1 - 2*w_fd[nx//2, ny//2] - end_shortfall(2.0)) < 2e-3

# ---- Iron: texture, heat, magnetostriction, yield, weight (rough) ----
c11, c12, c44 = 230e9, 135e9, 117e9
normal = np.array([1, 1, 0])/np.sqrt(2)
u_ax = np.array([0.0, 0.0, 1.0])
v_ax = np.cross(normal, u_ax)
M_angle = []
for phi in np.arange(0, 180, 3)*np.pi/180:
    x_ax = np.cos(phi)*u_ax + np.sin(phi)*v_ax
    axes = np.array([x_ax, np.cross(normal, x_ax), normal])
    M_angle.append(film_stiffness(c11, c12, c44, axes)[0, 0])
M_angle = np.array(M_angle)
alpha_film, alpha_frame = 12e-6, 2.6e-6
drift = E/(1 - nu)*(alpha_film - alpha_frame)
magneto_strain, yield_rough, density = 1e-5, 600e6, 7900.0
s_edge = N_plate/t + s_bend
s_edge_y = s0 + nu*(s_edge - s0)
mises = np.sqrt(s_edge**2 + s_edge_y**2 - s_edge*s_edge_y)
assert mises < yield_rough

# ---- Derived example values ----
strain = 2*r_ex**2/3
stress = s0 + M*strain
h_cross = a*np.sqrt(3*s0/(2*M))
terms = pressure_terms(h_cross)
assert abs(terms[0]/terms[1] - 1) < 1e-10
p_arc = arc_load(r_ex, s0/M)*M*t/a
kappa0 = a*np.sqrt(s0*t/D)

print(f"Young modulus (rough)        {E/1e9:.0f} GPa")
print(f"Poisson ratio (rough)        {nu:.2f}")
print(f"residual stress              {s0/1e6:.0f} MPa")
print(f"film thickness               {t*1e9:.0f} nm")
print(f"half width a                 {a*1e3:.1f} mm")
print(f"half length b                {b*1e3:.1f} mm")
print(f"plane-strain modulus M       {M/1e9:.1f} GPa")
print(f"ratio s0/M                   {s0/M:.3e}")
print("h (um): linear, cubic, total pressure (Pa)")
for h in (5e-6, 10e-6, 15e-6, 20e-6):
    pl, pc = pressure_terms(h)
    print(f"  {h*1e6:4.0f}: {pl:7.1f} {pc:7.1f} {pl + pc:7.1f}")
print(f"total at 20 um               {p_tot/constants.torr:.2f} Torr")
print(f"crossover deflection         {h_cross*1e6:.2f} um")
print(f"radius of curvature, 20 um   {(a*a+h_max**2)/(2*h_max)*1e3:.2f} mm")
print(f"added strain, 20 um          {strain:.3e}")
print(f"membrane stress, 20 um       {stress/1e6:.1f} MPa")
print(f"chain deflection, same load  {h_chain*1e6:.3f} um")
print(f"high-arc chain h/a           {r_ch:.4f}")
print(f"simple-law excess there      {100*simple_excess:.1f} %")
print(f"chain cubic coeff, s0/M=0.1  {cubic_chain:.4f}")
print(f"2/3 - s0/M for that chain    {2/3 - n0_test:.4f}")
print(f"arc-height change of p       {100*(p_arc/p_tot - 1):.3f} %")
print(f"kappa at residual stress     {kappa0:.1f}")
print(f"bending loss of h, small p   {100*(1-bending_factor(kappa0)):.2f} %")
print(f"plate pressure at 20 um      {p_plate:.1f} Pa")
print(f"bending change of p, 20 um   {100*(p_plate/p_tot - 1):.2f} %")
print(f"fitted residual stress       {s0_fit/1e6:.2f} MPa")
print(f"fitted modulus M             {M_fit/1e9:.1f} GPa")
print(f"bias of residual stress      {100*(s0_fit/s0 - 1):.2f} %")
print(f"bias of modulus              {100*(M_fit/M - 1):.2f} %")
print(f"edge bending stress, 20 um   {s_bend/1e6:.0f} MPa")
print(f"edge surface stress, 20 um   {s_edge/1e6:.0f} MPa")
print(f"edge von Mises stress        {mises/1e6:.0f} MPa")
print(f"yield strength (rough)       {yield_rough/1e6:.0f} MPa")
print(f"finite-length loss of h      {100*end_shortfall(b/a):.3f} %")
print(f"C11, C12, C44 (rough)        "
      f"{c11/1e9:.0f}, {c12/1e9:.0f}, {c44/1e9:.0f} GPa")
print(f"M, (110) fibre, equal strain {M_angle.mean()/1e9:.0f} GPa")
print(f"M, (110) crystal, lowest     {M_angle.min()/1e9:.0f} GPa")
print(f"M, (110) crystal, highest    {M_angle.max()/1e9:.0f} GPa")
print(f"expansion, film (rough)      {alpha_film*1e6:.1f} ppm/K")
print(f"expansion, frame (rough)     {alpha_frame*1e6:.1f} ppm/K")
print(f"stress loss on heating       {drift/1e6:.2f} MPa/K")
print(f"same, share of s0            {100*drift/s0:.1f} %/K")
print(f"magnetostriction (rough)     {magneto_strain*1e6:.0f} ppm")
print(f"magnetostrictive stress      {M*magneto_strain/1e6:.1f} MPa")
print(f"film weight per area         {density*constants.g*t:.3f} Pa")
print("OK")
```

Output:

```
Young modulus (rough)        200 GPa
Poisson ratio (rough)        0.30
residual stress              50 MPa
film thickness               500 nm
half width a                 1.0 mm
half length b                5.0 mm
plane-strain modulus M       219.8 GPa
ratio s0/M                   2.275e-04
h (um): linear, cubic, total pressure (Pa)
     5:   250.0    18.3   268.3
    10:   500.0   146.5   646.5
    15:   750.0   494.5  1244.5
    20:  1000.0  1172.2  2172.2
total at 20 um               16.29 Torr
crossover deflection         18.47 um
radius of curvature, 20 um   25.01 mm
added strain, 20 um          2.667e-04
membrane stress, 20 um       108.6 MPa
chain deflection, same load  20.005 um
high-arc chain h/a           0.3000
simple-law excess there      9.7 %
chain cubic coeff, s0/M=0.1  0.5649
2/3 - s0/M for that chain    0.5667
arc-height change of p       -0.044 %
kappa at residual stress     104.5
bending loss of h, small p   1.91 %
plate pressure at 20 um      2196.9 Pa
bending change of p, 20 um   1.14 %
fitted residual stress       50.98 MPa
fitted modulus M             220.8 GPa
bias of residual stress      1.96 %
bias of modulus              0.45 %
edge bending stress, 20 um   340 MPa
edge surface stress, 20 um   449 MPa
edge von Mises stress        393 MPa
yield strength (rough)       600 MPa
finite-length loss of h      0.080 %
C11, C12, C44 (rough)        230, 135, 117 GPa
M, (110) fibre, equal strain 255 GPa
M, (110) crystal, lowest     169 GPa
M, (110) crystal, highest    298 GPa
expansion, film (rough)      12.0 ppm/K
expansion, frame (rough)     2.6 ppm/K
stress loss on heating       2.69 MPa/K
same, share of s0            5.4 %/K
magnetostriction (rough)     10 ppm
magnetostrictive stress      2.2 MPa
film weight per area         0.039 Pa
OK
```
